INTERLAYER TUNNELLING AT K: TWO ROUTES TO THE LIGHT CONES OF R-STACKED MoSe₂/WSe₂

An electron that crosses between two twisted layers keeps its crystal momentum, but the corners K of the two Brillouin zones no longer coincide. This guide derives the tunnelling amplitude, the momentum transfer and the exciton splitting twice. Cover the lines below each "Predict" before you read on.

1. CONVENTIONS AND RESULT

Layer 1 is WSe₂, with triangular metal lattice R and lattice constant a. Layer 2 is MoSe₂, with lattice constant a′ = (1+δ)a, turned counterclockwise by θ. R stacking means that θ is near 0. The vector r₀ is the in-plane shift of a layer-2 metal site from a layer-1 metal site.

Take a₁ = a(1, 0), a₂ = a(1/2, √3/2) and K = (4π/3a)(1, 0). C is the rotation by 2π/3, and K_j = CʲK with j = 0, 1, 2 are the three equivalent corners. Primes mark the corners K′_j of layer 2. Spin is conserved and the states considered have equal spin.

The conduction states at K have threefold-rotation indices m (layer 1) and m′ (layer 2) about their metal sites: a rotation by 2π/3 multiplies them by exp(−2πim/3) and exp(−2πim′/3). The amplitude T = ⟨2|H|1⟩ takes an electron from layer 1 to layer 2.

The intralayer exciton X has electron and hole in WSe₂. The interlayer exciton I has its electron in MoSe₂ and its hole in WSe₂. Electron tunnelling therefore couples X to I while the hole stays in place. E_X and E_I are their energies at zero centre-of-mass momentum, and M is the mass of I. Momenta are measured from the valley centres.

The results to be derived are:

(A) T(r₀) = t Σ_j exp[iK_j·r₀ + 2πi j(m−m′)/3]

(B) ΔK_j = K_j − K′_j, with
|ΔK| = (4π/3a) √[δ² + 4(1+δ) sin²(θ/2)]/(1+δ),
which to leading order in δ and θ is (4π/3a)√(δ²+θ²).
The moiré period is L = 4π/(3|ΔK|), to leading order a/√(δ²+θ²).

(C) S = √(Δ² + 4|V|²), with Δ = E_I − E_X + ħ²|ΔK|²/2M.

Here S is the splitting of the two hybrid excitons. The coupling V depends on the geometry, as both routes will show.

One exciton fact serves both routes. Let a tunnelling electron receive the factor exp(iq·r_e). With centre of mass R_c, separation ρ = r_e − r_h and hole mass m_h, r_e = R_c + (m_h/M)ρ. The factor gives the exciton momentum q and leaves the envelope overlap

F(q) = ∫ φ_I*(ρ) φ_X(ρ) exp[i(m_h/M)q·ρ] d²ρ.

For s-like envelopes F depends on |q| alone. Write w = F(ΔK)t.

2. ROUTE ONE: BLOCH SUMS AND MOMENTUM CONSERVATION

Step 1. Build the states. Place an orbital χ_m on each site of layer 1 and χ_m′ on each site of layer 2, with angular dependence exp(imφ) and exp(im′φ):

|1,k⟩ = N^(−1/2) Σ_R exp(ik·R) χ_m(r−R)
|2,k′⟩ = N′^(−1/2) Σ_R′ exp(ik′·R′) χ_m′(r−R′−r₀)

In the two-centre approximation the hopping h(d) depends only on the in-plane displacement d from the layer-1 site to the layer-2 site. Rotating both orbitals together gives h(Cd) = exp[2πi(m−m′)/3] h(d).

Predict: which momenta survive when both site sums are done?

Step 2. Insert h(d) = ∫ h̃(q) exp(iq·d) d²q/(2π)². The sum over R forces q = k+G, and the sum over R′ forces q = k′+G′, where G and G′ are reciprocal lattice vectors of the two layers. With cell areas Ω and Ω′,

⟨2,k′|H|1,k⟩ = (ΩΩ′)^(−1/2) Σ_G,G′ h̃(k+G) exp[i(k+G)·r₀] δ(k+G, k′+G′),

where δ( , ) is a Kronecker delta.

Step 3. Keep the three corners. For k = K+p with small p, the three shortest vectors k+G are K_j+p. Keep these three and replace h̃(K_j+p) by h̃(K_j). The Fourier transform inherits the rotation rule of h, so h̃(K_j) = exp[2πi j(m−m′)/3] h̃(K). Define t = h̃(K)/√(ΩΩ′).

If the layers are aligned and share one lattice constant, all three terms connect the same two states. They add, and the sum is (A).

Predict: what changes when the layers are twisted?

Step 4. The delta now requires K_j+p = K′_j+p′, so

p′ − p = K_j − K′_j = ΔK_j.

The three terms lead to three different final states. The length of K′ is |K|/(1+δ), and it makes the angle θ with K. Hence

|ΔK|² = (|K|−|K′|)² + 4|K||K′| sin²(θ/2),

which is (B). Interference between two terms has wavevector ΔK_i − ΔK_j. The three transfers are turned by 2π/3 from one another, so this difference has length g = √3|ΔK|. A triangular pattern with shortest reciprocal vector g has period 4π/(√3 g) = 4π/(3|ΔK|).

Step 5. Couple the excitons. Start from X at zero momentum. The electron carries each transfer ΔK_j into the exciton, so X couples to three interlayer states at momenta ΔK_j, with amplitudes of equal size |w|. All three have energy E_I + ħ²|ΔK|²/2M. Keep these four states.

Predict: does the splitting contain |w|, 3|w| or something between?

Step 6. Combine the three interlayer states with the phases of their amplitudes and divide by √3. This normalised combination couples to X with |V| = √3|w|. The two orthogonal combinations do not couple and stay at the interlayer energy. The remaining two-state matrix has diagonal difference Δ and off-diagonal element V. A rotation by β with tan 2β = 2|V|/Δ diagonalises it and gives (C):

S = √(Δ² + 12|w|²) (twisted layers).

The share of X in the lower branch is cos²β = (1+Δ/S)/2.

In an aligned bilayer with one lattice constant, the three final states are one state. The amplitudes add before they are squared, so V = F(0)T(r₀) and ΔK = 0.

3. ROUTE TWO: SYMMETRY AND LOCAL REGISTRY

This route uses no atomic orbitals and no hopping function. It begins with an aligned bilayer of one lattice constant and asks how T changes as layer 2 slides.

Step 1. Slide by a lattice vector S₀. The crystal returns to itself, but the layer-2 Bloch state, carried along with its layer, gains exp(−iK·S₀). Because this state stands on the left in ⟨2|H|1⟩,

T(r₀+S₀) = exp(iK·S₀) T(r₀).

Therefore exp(−iK·r₀)T(r₀) is periodic, and T(r₀) = Σ_G T_(K+G) exp[i(K+G)·r₀].

Step 2. Rotate the bilayer by 2π/3 about a layer-1 metal site. The shift r₀ becomes Cr₀, and the rotation indices give

T(Cr₀) = exp[2πi(m−m′)/3] T(r₀).

Predict: what does this demand of the Fourier coefficients?

Step 3. Comparing coefficients gives T_(Cq) = exp[2πi(m−m′)/3] T_q. One complex number t = T_K then fixes the coefficients at all three corners. Keeping this shortest shell gives (A).

Step 4. Find the zeros. Let τ = (0, a/√3). The threefold stackings are r₀ = sτ with s = 0, 1, 2. Rotation about the origin moves sτ by −s a₂, a lattice vector. Step 1 multiplies T by exp(−2πis/3), while Step 2 multiplies it by exp[2πi(m−m′)/3]. Both hold, so T(sτ) = 0 unless

s + m − m′ is a multiple of 3.

This rule did not need the truncation to three corners. When it is met, (A) gives T = 3t.

Predict: for m = m′, which of the three stackings tunnels?

The answer is s = 0, metal above metal. The other two have T = 0.

Step 5. Let the registry vary. The matrix D = (1+δ)·(rotation by θ) maps layer 1 onto layer 2. A layer-2 site at r has its partner at D⁻¹r, apart from a constant shift, so the local shift is r₀(r) = r₀ + (1−D⁻¹)r. Assume that the tunnelling amplitude at r is that of an aligned bilayer with this local shift. The corner of layer 2 is K′_j = (D⁻¹)ᵀK_j, and so

K_j·(1−D⁻¹)r = (K_j−K′_j)·r = ΔK_j·r.

Thus T(r) is a sum of three plane waves with wavevectors ΔK_j.

The matrix 1−D⁻¹ is a rotation times a scale factor. Its transpose carries K into ΔK₀, so the factor is |ΔK|/|K|. The squared length of K − K′, written out in components, is

|K|²[1 − 2cos θ/(1+δ) + 1/(1+δ)²],

which rearranges to (B). The pattern repeats when the local shift advances by one lattice vector of length a. The period is therefore a|K|/|ΔK| = 4π/(3|ΔK|).

Step 6. Write the exciton equations in real space. Let A be the amplitude of the uniform intralayer exciton and B(R_c) the interlayer field. Keep X at zero momentum only. With F = F(ΔK) and ⟨ ⟩ the average over a moiré cell,

E A = E_X A + ⟨F*T*(R_c) B(R_c)⟩
E B = (E_I − ħ²∇²/2M) B + F T(R_c) A.

Predict: why can the second equation be solved without a matrix?

Each plane wave in T has the same |ΔK|, so the kinetic operator multiplies T by one number. Thus

B = F T A/(E − E_I − ħ²|ΔK|²/2M).

Insert this in the first equation:

(E−E_X)(E−E_I−ħ²|ΔK|²/2M) = |F|²⟨|T|²⟩.

The cross terms in |T|² average to zero, leaving ⟨|T|²⟩ = 3|t|². The right side is 3|w|², and the two roots differ by √(Δ²+12|w|²). For a uniform registry the average is |T(r₀)|² itself and ΔK = 0, so |V| = |F(0)T(r₀)|. Both cases agree with Route One.

4. NUMBERS FOR A MODEL BILAYER

Compiled values for the bulk 2H crystals at 300 K (arXiv:1605.07067) are a = 3.282 Å for WSe₂ and a′ = 3.289 Å for MoSe₂. The model assumes that the single layers keep them. The untwisted period is then 154 nm.

Further assumed parameters are m = m′ = 0, M = 0.8 free-electron masses, |w| = 2 meV at every twist used, and E_I lying 10 meV below E_X.

Predict: does twisting first increase or decrease the splitting?

Twist (°) | |ΔK| (nm⁻¹) | L (nm) | Δ (meV) | S (meV) | X share, lower branch
1.5 | 0.335 | 12.5 | −4.66 | 8.35 | 0.221
2 | 0.446 | 9.40 | −0.533 | 6.95 | 0.462
3 | 0.668 | 6.27 | 11.3 | 13.2 | 0.926

The kinetic term first cancels the negative offset and then exceeds it, so S falls and then rises. Resonance, Δ = 0, requires q = √[2M(E_X−E_I)]/ħ. From (B),

θ = 2 arcsin √{[q² − (|K|−|K′|)²]/(4|K||K′|)} = 2.06°,

where the splitting is 2√3|w| = 6.93 meV.

The points ΔK_j are the centres of the interlayer light cones. An intralayer exciton at a small momentum Q inside the photon cone mixes with interlayer excitons at Q+ΔK_j. If the direct interlayer dipole is set to zero, the X share is the fraction of the intralayer oscillator strength that a branch carries.

For comparison, strain both model layers to one lattice constant at θ = 0 and keep F(0)|t| = 2 meV. Metal above metal gives S = 15.6 meV. At the other two threefold stackings T vanishes and S is the bare offset, 10 meV.

5. WHAT EACH ROUTE ASSUMES

Route One assumes:
- orbitals of definite angular momentum and two-centre hopping that depends on displacement alone;
- rigid periodic layers;
- three corners kept, with h̃ constant near each;
- one X state and its three interlayer partners.

Route Two assumes:
- Bloch states with definite threefold-rotation indices, without a hopping model;
- an amplitude at each point set by the local registry;
- the shortest Fourier shell, except for the zeros at threefold stackings, which follow from symmetry;
- a uniform X amplitude coupled to an interlayer field.

Both assume conserved spin, s-like exciton envelopes, a parabolic interlayer exciton band and an unchanged hole during tunnelling.